# Shear-lag stress and lost clamping in a patterned ferroelectric strip: a numerical check

```python
"""Shear-lag model of a patterned film strip, -a < x < a, long in y.
Result under test, for the thickness-averaged stress:
  sigma(x) = sigma0*(1 - cosh(x/lam)/cosh(a/lam)),  lam = sqrt(M*h/k)
  M = Y/(1-nu^2),  1/k = h/(3G) + t/G_i
and the width of clamping lost at each edge, lam*tanh(a/lam).
h, Y, nu, G: film thickness, Young modulus, Poisson ratio, shear modulus
t, G_i: interlayer thickness and shear modulus; k: interface stiffness
sigma0: stress of the fully clamped film (tension positive)
Lengths in nm, stresses and moduli in GPa, piezoelectric d in pm/V.
"""
import numpy as np
from scipy.linalg import solveh_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

h, a, Y, nu = 100.0, 500.0, 100.0, 0.3
t, G_i, nu_i = 50.0, 50.0, 0.3
Y_s, nu_s = 250.0, 0.3
misfit = -0.005
d33, d31 = 100.0, -40.0
thermal_mismatch, delta_T = 5e-6, 100.0

G = Y / (2 * (1 + nu))
M = Y / (1 - nu**2)
M_s = Y_s / (1 - nu_s**2)
sigma0 = Y * misfit / (1 - nu)


def stiffness(G_layer):
    return 1 / (h / (3 * G) + t / G_layer)


def decay_length(G_layer):
    return np.sqrt(M * h / stiffness(G_layer))


k = stiffness(G_i)
lam = decay_length(G_i)


def profile(x, half, length):
    return 1 - np.cosh(x / length) / np.cosh(half / length)


# Plane-stress Hooke law: biaxial clamping and clamping along y only
hooke = np.linalg.inv(np.array([[1, -nu], [-nu, 1]]) / Y)
assert abs((hooke @ [misfit, misfit])[0] - sigma0) < 1e-12
assert abs((hooke @ [1.0, 0.0])[0] - M) < 1e-9


# Layered shear column, loaded by a uniform body force in the film only
def column_compliance(dz=0.5):
    z = np.arange(-t + dz / 2, h, dz)
    shear = np.where(z > 0, G, G_i)
    half_cell = dz / 2 / shear
    link = 1 / (half_cell[:-1] + half_cell[1:])
    diag = np.zeros(len(z))
    diag[:-1] += link
    diag[1:] += link
    diag[0] += 1 / half_cell[0]
    matrix = np.diag(diag) - np.diag(link, 1) - np.diag(link, -1)
    force = np.where(z > 0, dz / h, 0.0)
    return np.linalg.solve(matrix, force)[z > 0].mean()


compliance = column_compliance()
assert abs(compliance * k - 1) < 1e-4


# Discrete chain: film blocks joined by springs and tied to the ground
def spring_chain(half, n=4001):
    x = np.linspace(-half, half, n)
    dx = x[1] - x[0]
    bond = M * h / dx
    diag = np.full(n, 2 * bond + k * dx)
    diag[[0, -1]] = bond + k * dx / 2
    force = np.zeros(n)
    force[0], force[-1] = sigma0 * h, -sigma0 * h
    band = np.vstack([np.full(n, -bond), diag])
    u = solveh_banded(band, force)
    ratio = 1 + M * np.diff(u) / dx / sigma0
    return (x[1:] + x[:-1]) / 2, ratio, u


x_c, ratio_c, u_c = spring_chain(a)
chain_error = np.max(np.abs(ratio_c - profile(x_c, a, lam)))
assert chain_error < 1e-5
lost = lam * np.tanh(a / lam)
lost_chain = a * (1 - ratio_c.mean())
assert abs(lost_chain / lost - 1) < 1e-4
tau_edge = abs(sigma0) * h / lam * np.tanh(a / lam)
assert abs(k * abs(u_c[-1]) / tau_edge - 1) < 1e-4
f = 0.1
d90 = a - lam * np.arccosh(f * np.cosh(a / lam))
right = x_c > 0
x90 = np.interp(-(1 - f), -ratio_c[right], x_c[right])
assert abs(a - x90 - d90) < 0.05
half_crit = lam * np.arccosh(1 / f)
assert abs(spring_chain(half_crit)[1].max() - (1 - f)) < 1e-4


# Plane-strain elasticity with nine-node rectangles, unit clamped stress
def elastic_strip(half, G_layer, refine=1, substrate=False):
    first = h / 20 / refine
    inner = np.r_[0, np.geomspace(first, half, 40 * refine)]
    reach = 20 * half if substrate else 10 * t
    outer = np.geomspace(first, reach, 25 * refine)
    xe = np.r_[(half - inner)[::-1], half + outer]
    ze = np.r_[np.linspace(-t, 0, 4 * refine + 1),
               np.linspace(0, h, 6 * refine + 1)[1:]]
    if substrate:
        deep = np.geomspace(t / 4, 20 * half, 16 * refine)
        ze = np.r_[-t - deep[::-1], ze]
    nx, nz = len(xe) - 1, len(ze) - 1
    ix, iz = [q.ravel() for q in np.meshgrid(
        np.arange(nx), np.arange(nz), indexing="ij")]
    xc = (xe[ix] + xe[ix + 1]) / 2
    zc = (ze[iz] + ze[iz + 1]) / 2
    keep = (zc < 0) | (xc < half)
    ix, iz, zc = ix[keep], iz[keep], zc[keep]
    hx, hz = np.diff(xe)[ix], np.diff(ze)[iz]
    mu = np.where(zc > 0, G, G_layer)
    poisson = np.where(zc > 0, nu, nu_i)
    below = zc < -t
    mu[below], poisson[below] = Y_s / (2 * (1 + nu_s)), nu_s
    lame = 2 * mu * poisson / (1 - 2 * poisson)

    # One-dimensional integrals of the quadratic shape functions
    A = np.array([[7, -8, 1], [-8, 16, -8], [1, -8, 7]]) / 3
    B = np.array([[4, 2, -1], [2, 16, 2], [-1, 2, 4]]) / 30
    C = np.array([[-3, -4, 1], [4, 0, -4], [-1, 4, 3]]) / 6
    D, W = np.array([-1.0, 0, 1]), np.array([1, 4, 1]) / 6

    def scaled(c, matrix):
        return c[:, None, None] * matrix

    P = lame + 2 * mu
    xx, zz, xz = np.kron(A, B), np.kron(B, A), np.kron(C, C.T)
    Ke = np.zeros((len(ix), 18, 18))
    Ke[:, :9, :9] = scaled(P * hz / hx, xx) + scaled(mu * hx / hz, zz)
    Ke[:, 9:, 9:] = scaled(P * hx / hz, zz) + scaled(mu * hz / hx, xx)
    Ke[:, :9, 9:] = scaled(lame, xz) + scaled(mu, xz.T)
    Ke[:, 9:, :9] = np.transpose(Ke[:, :9, 9:], (0, 2, 1))

    rows_z = 2 * nz + 1
    n_nodes = (2 * nx + 1) * rows_z
    local = (np.arange(3)[:, None] * rows_z + np.arange(3)).ravel()
    conn = (2 * ix * rows_z + 2 * iz)[:, None] + local
    dof = np.hstack([conn, conn + n_nodes])
    rows = np.repeat(dof, 18, axis=1).ravel()
    cols = np.tile(dof, (1, 18)).ravel()
    K = coo_matrix((Ke.ravel(), (rows, cols)),
                   shape=(2 * n_nodes, 2 * n_nodes)).tocsr()
    film = zc > 0
    load = np.zeros(2 * n_nodes)
    np.add.at(load, conn[film], -hz[film, None] * np.kron(D, W))
    free = np.zeros(2 * n_nodes, dtype=bool)
    free[dof.ravel()] = True
    bottom = np.arange(2 * nx + 1) * rows_z
    free[bottom] = free[bottom + n_nodes] = False
    free[:rows_z] = False
    active = np.flatnonzero(free)
    disp = np.zeros(2 * n_nodes)
    disp[active] = spsolve(K[active][:, active].tocsc(), load[active])

    cf = conn[film]
    ex = hz[film] * (disp[cf] @ np.kron(D, W))
    ez = hx[film] * (disp[cf + n_nodes] @ np.kron(W, D))
    change = P[film] * ex + lame[film] * ez
    force = np.bincount(ix[film], weights=change)
    edges = xe[:len(force) + 1]
    width = np.diff(edges)
    ratio = 1 + force / (width * h)
    lost_width = np.sum((1 - ratio) * width)
    return edges, ratio, lost_width, ez.sum() / (half * h)


rigid = elastic_strip(a, G_i)
rigid_fine = elastic_strip(a, G_i, refine=2)
mesh_shift = rigid_fine[2] / rigid[2] - 1
assert abs(mesh_shift) < 0.02
# Leading-order model used where lam is only slightly larger than h
assert abs(rigid_fine[2] / lost - 1) < 0.35

# Softening the interlayer makes lam >> h, t: the model must become exact
soft_rows = []
for G_soft in (5.0, 0.5, 0.05):
    lam_s = decay_length(G_soft)
    half_s = lam_s * a / lam
    result = elastic_strip(half_s, G_soft)
    error = result[2] / (lam_s * np.tanh(half_s / lam_s)) - 1
    soft_rows.append((G_soft, lam_s, error))
assert abs(soft_rows[1][2]) < 0.05
assert abs(soft_rows[2][2]) < 0.02
assert abs(soft_rows[2][2]) < abs(soft_rows[1][2])
edges_s, ratio_s = result[:2]
column_mean = 1 - lam_s * np.diff(np.sinh(edges_s / lam_s)) / (
    np.diff(edges_s) * np.cosh(half_s / lam_s))
soft_profile_error = np.max(np.abs(ratio_s - column_mean))
assert soft_profile_error < 0.03


# Piezoelectric response along z, with the y direction still clamped
def d33_of_ratio(stress_ratio):
    gain = nu * (1 + nu) / (1 - nu) * d31
    return d33 + nu * d31 + gain * stress_ratio


def d33_elastic(mean_strain):
    clamped = d33 + 2 * nu * d31 / (1 - nu)
    return clamped - Y * d31 / (1 - nu) * mean_strain


d33_mean = d33_of_ratio(1 - lost / a)
d33_mean_2d = d33_elastic(rigid_fine[3])
# Zero net vertical force makes the strip average independent of sigma_z
assert abs(d33_mean_2d - d33_of_ratio(1 - rigid_fine[2] / a)) < 1e-5
d33_soft = d33_of_ratio(1 - lam_s * np.tanh(half_s / lam_s) / half_s)
assert abs(d33_elastic(result[3]) - d33_soft) < 0.3

# Elastic substrate: central deficit compared with two edge line forces
elastic = elastic_strip(a, G_i, substrate=True)
half_wide = 4 * a
wide = elastic_strip(half_wide, G_i, substrate=True)
deficit_wide = 1 - wide[1][0]
deficit_line = 4 * h * M / (np.pi * half_wide * M_s)
assert elastic[1][0] < rigid[1][0]
assert abs(deficit_wide / deficit_line - 1) < 0.2


def sample(solution, x):
    mid = (solution[0][1:] + solution[0][:-1]) / 2
    return np.interp(x, mid, solution[1])


print(f"film thickness h = {h:.0f} nm, strip width 2a = {2*a:.0f} nm")
print(f"film Y = {Y:.0f} GPa, nu = {nu:.1f}, G = {G:.2f} GPa")
print(f"interlayer t = {t:.0f} nm, G_i = {G_i:.0f} GPa, nu_i = {nu_i}")
print(f"misfit strain = {100*misfit:.2f} %")
print(f"plane-strain modulus M = {M:.2f} GPa")
print(f"clamped stress sigma0 = {sigma0:.4f} GPa")
print(f"film shear compliance h/(3G) = {h/(3*G):.4f} nm/GPa")
print(f"interlayer compliance t/G_i = {t/G_i:.4f} nm/GPa")
print(f"total compliance 1/k = {1/k:.4f} nm/GPa")
print(f"same from layered column = {compliance:.4f} nm/GPa")
print(f"decay length lambda = {lam:.1f} nm, a/lambda = {a/lam:.3f}")
print(f"lambda without interlayer = {np.sqrt(M*h*h/(3*G)):.1f} nm")
print(f"largest chain-formula difference = {chain_error:.1e} sigma0")
print(f"central stress = {sigma0*profile(0, a, lam):.4f} GPa")
print(f"lost width per edge: formula {lost:.1f}, chain {lost_chain:.1f} nm")
print(f"mean stress / sigma0 = {1-lost/a:.4f}")
print(f"shear-lag edge distance for 90 % stress = {d90:.1f} nm")
print(f"wide-strip value lambda*ln(10) = {lam*np.log(10):.1f} nm")
print(f"shear-lag least width reaching 90 % at centre = {2*half_crit:.1f} nm")
print(f"shear-lag edge traction magnitude = {tau_edge:.4f} GPa")
print(f"shear-lag interlayer shear strain at edge = {100*tau_edge/G_i:.2f} %")
print("stress/sigma0: formula, 2D rigid base, coarse-mesh 2D elastic substrate")
for distance in (50, 100, 200, 300, 500):
    x = a - distance
    print(f"  {distance} nm from edge: {profile(x, a, lam):.3f}, "
          f"{sample(rigid_fine, x):.3f}, {sample(elastic, x):.3f}")
print(f"2D lost width, rigid base = {rigid_fine[2]:.1f} nm")
print(f"  relative to formula: {100*(rigid_fine[2]/lost-1):+.1f} %")
print(f"  shift on halving the mesh: {100*mesh_shift:+.2f} %")
print(f"coarse-mesh 2D lost width, elastic substrate = {elastic[2]:.1f} nm")
print(f"substrate Y_s = {Y_s:.0f} GPa, nu_s = {nu_s}, M_s = {M_s:.1f} GPa")
print("softer interlayer, same a/lambda: coarse-mesh 2D lost width vs formula")
for G_soft, lam_s, error in soft_rows:
    print(f"  G_i = {G_soft} GPa: lambda = {lam_s:.0f} nm, "
          f"difference {100*error:+.2f} %")
print(f"largest profile difference, softest = {soft_profile_error:.4f} sigma0")
print(f"strip {2*half_wide:.0f} nm wide, central stress deficit / sigma0:")
print(f"  shear-lag formula = {1-profile(0, half_wide, lam):.1e}")
print(f"  2D elastic substrate = {deficit_wide:.4f}")
print(f"  two edge line forces = {deficit_line:.4f}")
print(f"free d33 = {d33:.0f} pm/V, d31 = {d31:.0f} pm/V")
print(f"d33 fully clamped = {d33_of_ratio(1):.2f} pm/V")
print(f"d33 at free edge (y clamped) = {d33_of_ratio(0):.2f} pm/V")
print(f"strip-mean d33: formula {d33_mean:.2f}, 2D {d33_mean_2d:.2f} pm/V")
thermal = thermal_mismatch * delta_T
print(f"thermal mismatch {thermal_mismatch:.0e} per K over {delta_T:.0f} K")
print(f"  strain {100*thermal:.3f} %, "
      f"{100*thermal/abs(misfit):.0f} % of misfit magnitude")
print("no test failed")
```

Output:

```
film thickness h = 100 nm, strip width 2a = 1000 nm
film Y = 100 GPa, nu = 0.3, G = 38.46 GPa
interlayer t = 50 nm, G_i = 50 GPa, nu_i = 0.3
misfit strain = -0.50 %
plane-strain modulus M = 109.89 GPa
clamped stress sigma0 = -0.7143 GPa
film shear compliance h/(3G) = 0.8667 nm/GPa
interlayer compliance t/G_i = 1.0000 nm/GPa
total compliance 1/k = 1.8667 nm/GPa
same from layered column = 1.8667 nm/GPa
decay length lambda = 143.2 nm, a/lambda = 3.491
lambda without interlayer = 97.6 nm
largest chain-formula difference = 3.8e-07 sigma0
central stress = -0.6708 GPa
lost width per edge: formula 143.0, chain 143.0 nm
mean stress / sigma0 = 0.7141
shear-lag edge distance for 90 % stress = 345.3 nm
wide-strip value lambda*ln(10) = 329.8 nm
shear-lag least width reaching 90 % at centre = 857.4 nm
shear-lag edge traction magnitude = 0.4978 GPa
shear-lag interlayer shear strain at edge = 1.00 %
stress/sigma0: formula, 2D rigid base, coarse-mesh 2D elastic substrate
  50 nm from edge: 0.294, 0.321, 0.301
  100 nm from edge: 0.501, 0.501, 0.447
  200 nm from edge: 0.749, 0.734, 0.635
  300 nm from edge: 0.869, 0.855, 0.739
  500 nm from edge: 0.939, 0.926, 0.802
2D lost width, rigid base = 145.4 nm
  relative to formula: +1.7 %
  shift on halving the mesh: +0.30 %
coarse-mesh 2D lost width, elastic substrate = 190.4 nm
substrate Y_s = 250 GPa, nu_s = 0.3, M_s = 274.7 GPa
softer interlayer, same a/lambda: coarse-mesh 2D lost width vs formula
  G_i = 5.0 GPa: lambda = 346 nm, difference -4.26 %
  G_i = 0.5 GPa: lambda = 1053 nm, difference -2.62 %
  G_i = 0.05 GPa: lambda = 3316 nm, difference -1.01 %
largest profile difference, softest = 0.0104 sigma0
strip 4000 nm wide, central stress deficit / sigma0:
  shear-lag formula = 1.7e-06
  2D elastic substrate = 0.0290
  two edge line forces = 0.0255
free d33 = 100 pm/V, d31 = -40 pm/V
d33 fully clamped = 65.71 pm/V
d33 at free edge (y clamped) = 88.00 pm/V
strip-mean d33: formula 72.09, 2D 72.19 pm/V
thermal mismatch 5e-06 per K over 100 K
  strain 0.050 %, 10 % of misfit magnitude
no test failed
```
